# Why Capture Through a Reversible Intermediate State Saturates at High Field: verification in Python

```python
"""Mean first-passage time of 1 <-> 2 -> 3, starting in state 1.

Result under test: tau = (k12 + k21 + k23)/(k12*k23), which tends to
1/k23 when k12 >> k21 + k23.
k12, k21, k23 : transition rates (1/s); state 3 is absorbing.
Example: hole capture by a trap in SiO2 on a p-channel silicon transistor.
E_T : trap level above the channel Fermi level (eV); E_r : relaxation energy.
Fields are in MV/cm, lengths in nm: 1 MV/cm times 1 nm is 0.1 V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ive

K_B = const.k / const.e                      # eV/K


def tau_formula(k12, k21, k23):
    return (k12 + k21 + k23) / (k12 * k23)


def integrate_master(k12, k21, k23):
    """Mean, second moment, times and survival from the master equation."""
    rates = np.array([[-k12, k21], [k12, -(k21 + k23)]])
    slow = np.min(np.abs(np.linalg.eigvals(rates)))
    scaled = rates / slow

    def jacobian(s, y):
        jac = np.zeros((4, 4))
        jac[:2, :2] = scaled
        jac[2, :2] = 1.0
        jac[3, :2] = s
        return jac

    def slope(s, y):
        return jacobian(s, y) @ y

    sol = solve_ivp(slope, (0, 40), [1.0, 0, 0, 0], method="Radau",
                    jac=jacobian, rtol=1e-8, atol=1e-12)
    assert sol.success
    mean = sol.y[2, -1] / slow
    second = 2 * sol.y[3, -1] / slow**2
    return mean, second, sol.t / slow, sol.y[0] + sol.y[1]


def sum_over_returns(k12, k21, k23, terms=4000):
    n = np.arange(terms)
    p_back = k21 / (k21 + k23)
    cycle = 1 / k12 + 1 / (k21 + k23)
    return np.sum(p_back**n * (1 - p_back) * (n + 1) * cycle)


def simulate(k12, k21, k23, walkers, rng):
    """First arrival times from competing random clocks."""
    time = np.zeros(walkers)
    alive = np.arange(walkers)
    while alive.size:
        time[alive] += rng.exponential(1 / k12, alive.size)
        back = rng.exponential(1 / k21, alive.size)
        onward = rng.exponential(1 / k23, alive.size)
        time[alive] += np.minimum(back, onward)
        alive = alive[back < onward]
    return time


# ---- general tests with round rates --------------------------------------
round_rates = (3.0, 5.0, 2.0)
for r in [round_rates, (0.2, 7.0, 1.5), (40.0, 0.3, 6.0)]:
    mean, second, _, _ = integrate_master(*r)
    tau = tau_formula(*r)
    assert abs(mean / tau - 1) < 1e-5
    assert abs(sum_over_returns(*r) / tau - 1) < 1e-9
    variance = tau**2 - 2 / (r[0] * r[2])
    assert abs((second - mean**2) / variance - 1) < 1e-4

walkers = 200000
arrivals = simulate(*round_rates, walkers, np.random.default_rng(7))
tau_round = tau_formula(*round_rates)
sd_round = np.sqrt(tau_round**2 - 2 / (round_rates[0] * round_rates[2]))
mc_error = arrivals.std() / np.sqrt(walkers)
assert abs(arrivals.mean() - tau_round) < 5 * mc_error
assert abs(arrivals.std() / sd_round - 1) < 0.02   # sampling noise

for k12_big in (1e2, 1e3, 1e4):              # approach to the plateau
    excess = 2.0 * integrate_master(k12_big, 5.0, 2.0)[0] - 1
    assert abs(excess * k12_big / 7.0 - 1) < 0.02
# k12 >> k23 alone does not give the plateau
not_enough = integrate_master(1e3, 1e4, 1.0)[0]
assert not_enough > 10

print(f"Round rates k12, k21, k23 = {round_rates} 1/s")
print(f"  tau formula {tau_round:.4f} s, simulated "
      f"{arrivals.mean():.4f} +- {mc_error:.4f} s")
print(f"  standard deviation: formula {sd_round:.4f} s, "
      f"simulated {arrivals.std():.4f} s")
print(f"k12=1000, k21=10000, k23=1 1/s: tau = {not_enough:.3f} s")

# ---- oxide-trap example: rough typical parameters ------------------------
T = 398.0
kT = K_B * T
depth, t_ox = 0.8, 3.0                       # nm
E_T0, E_r = -0.4, 1.5                        # eV
prefactor, attempt, barrier23 = 1e9, 1e13, 0.8
fields = np.arange(2.0, 9.0)


def level(field):
    return E_T0 + 0.1 * field * depth


def rates_at(field, temp=T, shift=0.0):
    e_t, kt = level(field) + shift, K_B * temp
    k12 = prefactor * np.exp(-(E_r - e_t)**2 / (4 * E_r * kt))
    k21 = prefactor * np.exp(-(E_r + e_t)**2 / (4 * E_r * kt))
    return k12, k21, attempt * np.exp(-barrier23 / kt)


def crossing_barriers(e_t):
    """Forward and backward barriers from the crossing of two parabolas."""
    def initial(x):
        return E_r * x**2

    def final(x):
        return E_r * (x - 1)**2 - e_t
    x_c = brentq(lambda x: initial(x) - final(x), -3, 3)
    return initial(x_c), initial(x_c) + e_t


k23 = rates_at(5.0)[2]
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, oxide {t_ox} nm, depth {depth} nm")
print(f"E_T0 = {E_T0} eV, E_r = {E_r} eV, prefactor {prefactor:.0e} 1/s")
print(f"2->3: barrier {barrier23} eV, attempt rate {attempt:.0e} 1/s")
print(f"k23 = {k23:.2f} 1/s, plateau 1/k23 = {1e3 / k23:.4f} ms")
print("F(MV/cm) E_T(eV)  k12(1/s)  k21(1/s)  tau(ms)  tau*k23  sd/tau")
numeric, deviation = {}, {}
for F in fields:
    k12, k21, _ = rates_at(F)
    up, down = crossing_barriers(level(F))
    assert abs(prefactor * np.exp(-up / kT) / k12 - 1) < 1e-8
    assert abs(prefactor * np.exp(-down / kT) / k21 - 1) < 1e-8
    mean, second, times, survival = integrate_master(k12, k21, k23)
    tau = tau_formula(k12, k21, k23)
    assert abs(mean / tau - 1) < 1e-5
    balance_form = (1 + np.exp(-level(F) / kT)) / k23 + 1 / k12
    assert abs(balance_form / mean - 1) < 1e-5
    gap = survival - np.exp(-k23 * times)
    assert gap.min() > -1e-6                 # never faster than k23
    numeric[F], deviation[F] = mean, gap.max()
    cv = np.sqrt(second - mean**2) / mean
    print(f"{F:5.0f} {level(F):9.2f} {k12:11.3e} {k21:9.3e} "
          f"{1e3 * tau:9.4f} {tau * k23:9.4f} {cv:7.4f}")
assert deviation[8.0] < 0.01 < 0.3 < deviation[4.0]
print(f"Largest S(t)-exp(-k23 t): {deviation[4.0]:.3f} at 4 MV/cm, "
      f"{deviation[8.0]:.5f} at 8 MV/cm")

slope_numeric = np.log(numeric[2.0] / numeric[3.0])
slope_law = 0.1 * depth / kT
assert abs(slope_numeric / slope_law - 1) < 0.02   # small plateau terms
print(f"-d ln(tau)/dF: {slope_numeric:.4f} from 2 to 3 MV/cm, "
      f"limit qx/kT = {slope_law:.4f} per MV/cm")
print(f"Field step per decade of tau: {np.log(10) / slope_law:.3f} MV/cm")
knee = brentq(lambda f: rates_at(f)[0] - rates_at(f)[1] - k23, 3, 8)
assert abs(integrate_master(*rates_at(knee))[0] * k23 - 2) < 1e-4
print(f"Knee field (tau = 2/k23): {knee:.3f} MV/cm")
cool = rates_at(8.0, 300.0)
tau_cool = integrate_master(*cool)[0]
assert abs(tau_cool / tau_formula(*cool) - 1) < 1e-5
print(f"At 300 K: 1/k23 = {1 / cool[2]:.3f} s, "
      f"tau at 8 MV/cm = {tau_cool:.3f} s")

# ---- size of neglected effects -------------------------------------------
hole_barrier, tunnel_mass, dos_mass = 4.5, 0.4, 0.8    # eV, m0, m0
mode = 0.05                                            # eV


def tunnel_exponent(field, start, stop):
    scale = np.sqrt(2 * tunnel_mass * const.m_e * const.e) / const.hbar
    return 2e-9 * scale * quad(
        lambda z: np.sqrt(hole_barrier - 0.1 * field * z), start, stop)[0]


def tunnel_factor(field):
    return np.exp(tunnel_exponent(5.0, 0, depth)
                  - tunnel_exponent(field, 0, depth))


def band_edge(field):
    """Edge of a flat hole band above the Fermi level, from sheet charge."""
    sheet = 3.9 * const.epsilon_0 * field * 1e8 / const.e
    density = dos_mass * const.m_e * const.e / (np.pi * const.hbar**2)
    return kT * np.log(np.expm1(sheet / (density * kT)))


def band_factors(field):
    """Capture and emission integrals relative to the one-level rates."""
    e_t, edge = level(field), band_edge(field)

    def capture(e):
        change = (E_r - e_t + e)**2 - (E_r - e_t)**2
        return np.exp(-change / (4 * E_r * kT)) / (1 + np.exp(-e / kT)) / kT

    def emission(e):
        change = (E_r + e_t - e)**2 - (E_r + e_t)**2
        return np.exp(-change / (4 * E_r * kT)) / (1 + np.exp(e / kT)) / kT
    return (quad(capture, -1, edge, epsabs=1e-11, limit=200)[0],
            quad(emission, -1, edge, epsabs=1e-11, limit=200)[0])


def phonon_factor(released, quantum):
    """Single-mode multiphonon rate divided by the classical rate."""
    huang = E_r / quantum
    u = quantum / (2 * kT)
    z = huang / np.sinh(u)
    log_q = z - huang / np.tanh(u) + released / (2 * kT)
    line = np.exp(log_q) * ive(abs(released) / quantum, z) / quantum
    classical = (np.exp(-(E_r - released)**2 / (4 * E_r * kT))
                 / np.sqrt(4 * np.pi * E_r * kT))
    return line / classical


for F in fields:
    capture_ratio, emission_ratio = band_factors(F)
    assert abs(capture_ratio / emission_ratio - 1) < 1e-6
    assert abs(phonon_factor(level(F), 0.002) - 1) < 0.02  # classical limit

effects = {
    "tunnelling": tunnel_factor,
    "hole band (E_T(F) unchanged)": lambda f: band_factors(f)[0],
    "quantized mode": lambda f: phonon_factor(level(f), mode),
}
print(f"Inputs: hole barrier {hole_barrier} eV, tunnel mass {tunnel_mass} "
      f"m0, DOS mass {dos_mass} m0, mode {mode} eV")
print(f"Hole band edge minus Fermi level: {band_edge(2.0):.4f} eV at 2, "
      f"{band_edge(8.0):.4f} eV at 8 MV/cm")
print("Common factor on k12 and k21 at 2 and 8 MV/cm; largest tau shift")
for name, factor in effects.items():
    shifts = []
    for F in fields:
        k12, k21, _ = rates_at(F)
        c = factor(F)
        shifts.append(tau_formula(c * k12, c * k21, k23)
                      / tau_formula(k12, k21, k23) - 1)
    worst = max(shifts, key=abs)
    print(f"  {name}: {factor(2.0):.3f}, {factor(8.0):.3f}; "
          f"{100 * worst:.2f} %")

gate_shifts = []
for F in fields:
    k12, k21, _ = rates_at(F)
    gate_rate = prefactor * np.exp(tunnel_exponent(F, 0, depth)
                                   - tunnel_exponent(F, depth, t_ox))
    gate_shifts.append(tau_formula(k12, k21 + gate_rate, k23)
                       / tau_formula(k12, k21, k23) - 1)
print(f"Gate exchange, one barrierless level: {gate_rate:.3e} 1/s at 8 MV/cm, "
      f"largest tau shift {100 * max(gate_shifts):.3f} %")

lateral = 5.0                                # nm, neighbouring trapped hole
coulomb = const.e / (4 * np.pi * const.epsilon_0 * 3.9 * 1e-9)
bare = coulomb / lateral
imaged = bare - coulomb / np.hypot(lateral, 2 * depth)
print(f"Neighbouring hole at {lateral} nm: E_T shift, tau ratio at 2, 8 MV/cm")
for name, energy in (("bare", bare), ("with channel image", imaged)):
    ratio = [tau_formula(*rates_at(F, shift=-energy))
             / tau_formula(*rates_at(F)) for F in (2.0, 8.0)]
    print(f"  {name}: -{energy:.4f} eV, {ratio[0]:.3f}, {ratio[1]:.4f}")

saddle_shift = 0.02                          # nm along the field, charge e
tilt = np.exp(0.1 * saddle_shift * (fields[-1] - fields[0]) / kT)
print(f"Saddle displaced {saddle_shift} nm: k23 changes by a factor "
      f"{tilt:.3f} from 2 to 8 MV/cm")
rough_breakdown = 10.0                       # MV/cm, rough
print(f"Oxide voltage at 8 MV/cm: {0.1 * fields[-1] * t_ox:.2f} V; field is "
      f"{fields[-1] / rough_breakdown:.2f} of a rough "
      f"{rough_breakdown:.0f} MV/cm breakdown field")
print("every check passed")
```

Output:

```
Round rates k12, k21, k23 = (3.0, 5.0, 2.0) 1/s
  tau formula 1.6667 s, simulated 1.6633 +- 0.0035 s
  standard deviation: formula 1.5635 s, simulated 1.5591 s
k12=1000, k21=10000, k23=1 1/s: tau = 11.001 s
T = 398 K, kT = 0.03430 eV, oxide 3.0 nm, depth 0.8 nm
E_T0 = -0.4 eV, E_r = 1.5 eV, prefactor 1e+09 1/s
2->3: barrier 0.8 eV, attempt rate 1e+13 1/s
k23 = 740.96 1/s, plateau 1/k23 = 1.3496 ms
F(MV/cm) E_T(eV)  k12(1/s)  k21(1/s)  tau(ms)  tau*k23  sd/tau
    2     -0.24   4.077e+02 4.461e+05 1480.4252 1096.9304  1.0000
    3     -0.16   1.529e+03 1.624e+05  145.3045  107.6643  1.0000
    4     -0.08   5.388e+03 5.552e+04   15.4420   11.4419  0.9989
    5      0.00   1.784e+04 1.784e+04    2.7553    2.0415  0.9900
    6      0.08   5.552e+04 5.388e+03    1.4986    1.1104  0.9891
    7      0.16   1.624e+05 1.529e+03    1.3685    1.0140  0.9956
    8      0.24   4.461e+05 4.077e+02    1.3531    1.0026  0.9983
Largest S(t)-exp(-k23 t): 0.723 at 4 MV/cm, 0.00165 at 8 MV/cm
-d ln(tau)/dF: 2.3213 from 2 to 3 MV/cm, limit qx/kT = 2.3326 per MV/cm
Field step per decade of tau: 0.987 MV/cm
Knee field (tau = 2/k23): 5.018 MV/cm
At 300 K: 1/k23 = 2.750 s, tau at 8 MV/cm = 2.751 s
Inputs: hole barrier 4.5 eV, tunnel mass 0.4 m0, DOS mass 0.8 m0, mode 0.05 eV
Hole band edge minus Fermi level: -0.0269 eV at 2, 0.0430 eV at 8 MV/cm
Common factor on k12 and k21 at 2 and 8 MV/cm; largest tau shift
  tunnelling: 0.861, 1.165; 0.06 %
  hole band (E_T(F) unchanged): 1.401, 1.886; -0.85 %
  quantized mode: 1.612, 1.612; -0.81 %
Gate exchange, one barrierless level: 8.978e+02 1/s at 8 MV/cm, largest tau shift 0.335 %
Neighbouring hole at 5.0 nm: E_T shift, tau ratio at 2, 8 MV/cm
  bare: -0.0738 eV, 8.596, 1.0095
  with channel image: -0.0035 eV, 1.108, 1.0002
Saddle displaced 0.02 nm: k23 changes by a factor 1.419 from 2 to 8 MV/cm
Oxide voltage at 8 MV/cm: 2.40 V; field is 0.80 of a rough 10 MV/cm breakdown field
every check passed
```
